# Tuning exact exchange to a defect's vertical electron-removal energy: verification in Python

```python
"""
Result under test: at fixed ions, choosing the exact-exchange fraction a so that
    P(a) = e(N) - [E(N) - E(N-1)] = 0
makes minus the occupied defect eigenvalue e(N) equal to the vertical removal
energy E(N-1) - E(N) of the same functional (remaining electrons relaxed).

Model: electrons in a spherical vacancy of radius R in a dielectric host.
  V(r) = -V0 inside, -2/(eps r) outside; zero is the conduction-band edge.
  W = screened electrostatic kernel of the cavity, v = bare Coulomb kernel.
  E = kinetic + V + Hartree(W) + a*exact exchange(v) + (1-a)*LSDA exchange.
One s orbital per spin; f = occupation of the spin-down orbital.
J_W, J = orbital self-repulsion with W and v; X = LSDA exchange of one channel;
L = electronic relaxation energy of the ion; D = exact minus LSDA exchange.
Internal units are Hartree atomic units; printed units are eV and nm.
"""
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc
from pyscf.dft import libxc

EV = sc.physical_constants["Hartree energy in eV"][0]
NM = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD = sc.physical_constants["atomic unit of electric field"][0]
R_NM, EPS, EPS_STATIC, V0_EV = 0.21, 3.0, 10.0, 14.0
MASS_OUT, CELL_NM, TEMP, FIELD_MVCM = 0.4, 1.26, 300.0, 1.0
R, V0 = R_NM / NM, V0_EV / EV
CX = 1.5 * (3 / (4 * np.pi)) ** (1 / 3)


def screened_kernel(r_large, eps):
    """Monopole kernel; r_large is the larger of the two radii."""
    return np.where(r_large < R, 1 / r_large - (1 - 1 / eps) / R,
                    1 / (eps * r_large))


def build(cells=60, eps=EPS, mass_out=1.0):
    """Radial grid with the cavity wall on a cell edge."""
    h = R / cells
    n = 7 * cells
    r = (np.arange(n) + 0.5) * h
    edge = np.arange(1, n) * h
    inv_mass = np.where(edge < R, 1.0, 1 / mass_out)
    inv_mass[cells - 1] = 0.5 * (1 + 1 / mass_out)
    g = edge**2 * inv_mass / (2 * h**2)
    diag = np.zeros(n)
    diag[:-1] += g / r[:-1] ** 2
    diag[1:] += g / r[1:] ** 2
    off = -g / (r[:-1] * r[1:])
    large = np.maximum.outer(r, r)
    return SimpleNamespace(r=r, shell=4 * np.pi * r**2 * h, diag=diag, off=off,
                           pot=np.where(r < R, -V0, -2 / (eps * r)),
                           v=1 / large, W=screened_kernel(large, eps))


def lowest(s, potential):
    e, u = eigh_tridiagonal(s.diag + potential, s.off,
                            select="i", select_range=(0, 0))
    return e[0], u[:, 0]


def exchange(s, p, f):
    """Exact and LSDA exchange energies of one spin channel."""
    exact = -0.5 * f**2 * (p @ s.v @ p)
    local = -CX * np.sum(f * p * np.cbrt(f * p / s.shell))
    return exact, local


def energy(s, a, orbitals, occ):
    """Total energy and D for given orbitals and occupations."""
    total, diff, charge = 0.0, 0.0, np.zeros_like(s.r)
    for u, f in zip(orbitals, occ):
        p = u**2
        kinetic = s.diag @ p + 2 * np.sum(s.off * u[:-1] * u[1:])
        exact, local = exchange(s, p, f)
        total += f * (kinetic + s.pot @ p) + a * exact + (1 - a) * local
        diff += exact - local
        charge += f * p
    return total + 0.5 * charge @ s.W @ charge, diff


def solve(s, a, f_up, f_dn):
    """Self-consistent state with given spin occupations."""
    occ = (f_up, f_dn)
    start = lowest(s, s.pot)[1] ** 2
    p = [start.copy(), start.copy()]
    for _ in range(500):
        hartree = s.W @ (f_up * p[0] + f_dn * p[1])
        levels, orbitals = [], []
        for q, f in zip(p, occ):
            vx = -(4 / 3) * CX * np.cbrt(f * q / s.shell)
            e, u = lowest(s, s.pot + hartree - a * f * (s.v @ q) + (1 - a) * vx)
            levels.append(e)
            orbitals.append(u)
        change = max(np.max(np.abs(u**2 - q)) for u, q in zip(orbitals, p))
        if change < 1e-10:
            break
        p = [0.5 * q + 0.5 * u**2 for u, q in zip(orbitals, p)]
    assert change < 1e-10, "self-consistency not reached"
    total, diff = energy(s, a, orbitals, occ)
    return SimpleNamespace(E=total, D=diff, level=levels, u=orbitals, occ=occ)


def mismatch(s, a, electrons=2):
    """Return P, occupied eigenvalue and E(N)-E(N-1)."""
    if electrons == 2:
        full = solve(s, a, 1, 1)
        level, step = full.level[1], full.E - solve(s, a, 1, 0).E
    else:
        full = solve(s, a, 1, 0)
        level, step = full.level[0], full.E
    return level - step, level, step


def tune(s, electrons=2):
    """Secant search for P(a)=0 after a sign check on [0, 1]."""
    a0, a1 = 0.0, 1.0
    p0, p1 = mismatch(s, a0, electrons)[0], mismatch(s, a1, electrons)[0]
    assert p0 > 0 > p1, "no sign change between a=0 and a=1"
    history = []
    for _ in range(20):
        a0, a1 = a1, a1 - p1 * (a1 - a0) / (p1 - p0)
        p0, p1 = p1, mismatch(s, a1, electrons)[0]
        history.append((a1, p1))
        if abs(p1) < 2e-9:
            return a1, history
    raise AssertionError("secant search did not converge")


# Screened kernel against direct integration of Gauss's law.
for r1, r2 in ((0.3, 0.7), (0.5, 1.6), (1.3, 2.0)):
    big = max(r1, r2) * R
    outside = quad(lambda x: 1 / (EPS * x * x), max(big, R), np.inf)[0]
    inside = quad(lambda x: 1 / x**2, big, R)[0] if big < R else 0.0
    assert abs(outside + inside - screened_kernel(big, EPS)) < 1e-7

# Without host polarization and with a=1 a single electron feels only V:
# compare its level with analytic matching at the cavity wall.
bare = build(eps=1.0)
one = solve(bare, 1.0, 1, 0)


def wall_match(e):
    k, q = float(np.sqrt(-2 * e)), float(np.sqrt(2 * (V0 + e)))
    tail = lambda x: mp.whitw(2 / k, 0.5, 2 * k * x)
    return float(q * mp.cos(q * R) * tail(R) - mp.sin(q * R) * mp.diff(tail, R))


e_match = brentq(wall_match, one.E - 0.01, one.E + 0.01)
assert abs(e_match - one.E) < 5e-4      # second-order grid error

# Koopmans' theorem and relaxation for pure exact exchange, no host response.
hf2 = solve(bare, 1.0, 1, 1)
hf_frozen = energy(bare, 1.0, hf2.u, (1, 0))[0]
assert abs(hf2.level[1] - (hf2.E - hf_frozen)) < 1e-7
hf_P = hf2.level[1] - (hf2.E - one.E)
assert hf_P < 0

# Tuning of the neutral centre.
host = build()
a_star, history = tune(host)
P_star, level_star, step_star = mismatch(host, a_star)
assert abs(level_star - step_star) < 1e-8 and level_star < 0
scan = [(a, *mismatch(host, a)) for a in (0.0, 0.25, 0.5, 0.75, 1.0)]
assert all(x[1] > y[1] for x, y in zip(scan, scan[1:]))

# Eigenvalue as occupation derivative, and its integral over occupation.
d = 0.005
for f in (0.5, 1.0):
    slope_E = (solve(host, a_star, 1, f + d).E
               - solve(host, a_star, 1, f - d).E) / (2 * d)
    assert abs(slope_E - solve(host, a_star, 1, f).level[1]) < 1e-5
x, w = np.polynomial.legendre.leggauss(8)
t = 0.5 * (x + 1)                       # f=t^3 removes the cube-root cusp
area = sum(0.5 * wi * 3 * ti**2 * solve(host, a_star, 1, ti**3).level[1]
           for ti, wi in zip(t, w))
assert abs(area - step_star) < 1e-5

# Decomposition of P, tested away from the root as well as at it.
for a in (0.0, a_star, 1.0):
    full, ion = solve(host, a, 1, 1), solve(host, a, 1, 0)
    p = full.u[1] ** 2
    JW, J = p @ host.W @ p, p @ host.v @ p
    X = exchange(host, p, 1.0)[1]
    L = energy(host, a, full.u, (1, 0))[0] - ion.E
    formula = 0.5 * (JW - a * J) + (1 - a) * X / 3 - L
    assert L >= -1e-9
    assert abs(formula - (full.level[1] - full.E + ion.E)) < 1e-7
    if a == a_star:
        parts, neutral, plus = (JW, J, X, L), full, ion

# Slope of P from exchange energies against a finite difference in a.
hi, lo = solve(host, a_star, 1, 1 + d), solve(host, a_star, 1, 1 - d)
slope = (hi.D - lo.D) / (2 * d) - (neutral.D - plus.D)
slope_fd = (mismatch(host, a_star + 0.01)[0]
            - mismatch(host, a_star - 0.01)[0]) / 0.02
assert abs(slope - slope_fd) < 1e-3 * abs(slope)

# Vanishing P does not make the level independent of occupation.
half = solve(host, a_star, 1, 0.5).level[1]
assert abs(neutral.level[1] - plus.level[1]) * EV > 0.1

# A different charge transition, and grid refinement.
a_plus, _ = tune(host, electrons=1)
P_cross, level_cross, step_cross = mismatch(host, a_star, electrons=1)
a_fine, _ = tune(build(cells=120))
assert abs(a_fine - a_star) < 2e-3


# Neglected effects.
def correlation(state):
    rho = [f * u**2 / host.shell for f, u in zip(state.occ, state.u)]
    exc = libxc.eval_xc(",LDA_C_PW", np.array(rho), spin=1, deriv=1)[0]
    return np.sum((rho[0] + rho[1]) * host.shell * exc)


c_step = correlation(neutral) - correlation(plus)
c_P = (correlation(hi) - correlation(lo)) / (2 * d) - c_step
light = build(mass_out=MASS_OUT)
a_light, _ = tune(light)
step_light = mismatch(light, a_light)[2]
ionic = 0.5 * (1 / EPS - 1 / EPS_STATIC) / R
kT = sc.k * TEMP / sc.e / EV
broadening = np.sqrt(2 * ionic * kT)
lowering = 2 * np.sqrt(FIELD_MVCM * 1e8 / FIELD / EPS)


def madelung(eta):
    """Unit cube of point charges in a neutralizing background."""
    k = np.arange(-6, 7)
    n2 = np.add.outer(np.add.outer(k**2, k**2), k**2).ravel()
    n2 = n2[n2 > 0].astype(float)
    dist, g2 = np.sqrt(n2), 4 * np.pi**2 * n2
    return -(np.sum(erfc(eta * dist) / dist)
             + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
             - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


mad = madelung(2.0)
assert abs(mad - madelung(2.6)) < 1e-8
cell_error = mad / (2 * EPS * CELL_NM / NM)

print(f"cavity radius: {R_NM:.2f} nm; well depth: {V0_EV:.1f} eV")
print(f"dielectric constants: electronic {EPS:.1f}, static {EPS_STATIC:.1f}")
print("a, eigenvalue (eV), E(N)-E(N-1) (eV), P (eV):")
for a, P, level, step in scan:
    print(f"  {a:.2f}  {level*EV:.4f}  {step*EV:.4f}  {P*EV:+.4f}")
print("secant iterates a, P (eV):")
for a, P in history:
    print(f"  {a:.7f}  {P*EV:+.2e}")
print(f"tuned fraction, neutral centre: {a_star:.4f}")
print(f"tuned fraction on doubled grid: {a_fine:.4f}")
print(f"tuned occupied eigenvalue: {level_star*EV:.4f} eV")
print(f"tuned vertical removal energy: {-step_star*EV:.4f} eV")
print(f"integral of eigenvalue over f: {area*EV:.4f} eV")
print(f"eigenvalue at f=0: {plus.level[1]*EV:.4f} eV")
print(f"eigenvalue at f=0.5: {half*EV:.4f} eV")
print(f"eigenvalue at f=1: {neutral.level[1]*EV:.4f} eV")
for name, value in zip(("J_W", "J", "X", "L"), parts):
    print(f"{name} at tuned fraction: {value*EV:.4f} eV")
print(f"ratio J_W/J: {parts[0]/parts[1]:.4f}; 1/eps: {1/EPS:.4f}")
print(f"slope dP/da from D: {slope*EV:.4f} eV")
print(f"slope dP/da by finite difference: {slope_fd*EV:.4f} eV")
print(f"P, a=1, no host polarization: {hf_P*EV:.4f} eV")
print(f"tuned fraction, +1 centre: {a_plus:.4f}")
print(f"+1 centre at neutral's fraction: eigenvalue {level_cross*EV:.4f} eV")
print(f"  removal energy {-step_cross*EV:.4f} eV, P {P_cross*EV:+.4f} eV")
print(f"correlation: removal energy shift at fixed a {-c_step*EV:+.3f} eV")
print(f"correlation: P shift {c_P*EV:+.3f} eV, a shift {-c_P/slope:+.3f}")
print(f"outside mass {MASS_OUT:.1f}: tuned fraction {a_light:.4f}")
print(f"  its removal energy: {-step_light*EV:.3f} eV")
print(f"ionic relaxation estimate, all charge in cavity: {ionic*EV:.3f} eV")
print(f"classical thermal broadening (std. dev.) at {TEMP:.0f} K: {broadening*EV:.3f} eV")
print(f"barrier lowering (electronic eps) at {FIELD_MVCM:.0f} MV/cm: {lowering*EV:.3f} eV")
print(f"cubic Madelung constant: {mad:.5f}")
print(f"uncorrected {CELL_NM:.2f} nm cell: energy error {cell_error*EV:.3f} eV")
print(f"  resulting first-order shift of a: {cell_error/slope:+.3f}")
print("done: every assertion held")
```

Running it gives:

```
cavity radius: 0.21 nm; well depth: 14.0 eV
dielectric constants: electronic 3.0, static 10.0
a, eigenvalue (eV), E(N)-E(N-1) (eV), P (eV):
  0.00  -6.2037  -6.7288  +0.5251
  0.25  -7.0295  -6.8486  -0.1809
  0.50  -7.8619  -6.9691  -0.8928
  0.75  -8.7010  -7.0904  -1.6106
  1.00  -9.5469  -7.2124  -2.3345
secant iterates a, P (eV):
  0.1836327  +7.08e-03
  0.1860993  +9.51e-05
  0.1861330  -3.91e-09
tuned fraction, neutral centre: 0.1861
tuned fraction on doubled grid: 0.1861
tuned occupied eigenvalue: -6.8179 eV
tuned vertical removal energy: 6.8179 eV
integral of eigenvalue over f: -6.8179 eV
eigenvalue at f=0: -4.9763 eV
eigenvalue at f=0.5: -6.9783 eV
eigenvalue at f=1: -6.8179 eV
J_W at tuned fraction: 3.6880 eV
J at tuned fraction: 7.9994 eV
X at tuned fraction: -3.4515 eV
L at tuned fraction: 0.1632 eV
ratio J_W/J: 0.4610; 1/eps: 0.3333
slope dP/da from D: -2.8298 eV
slope dP/da by finite difference: -2.8298 eV
P, a=1, no host polarization: -0.2927 eV
tuned fraction, +1 centre: 0.2983
+1 centre at neutral's fraction: eigenvalue -10.4842 eV
  removal energy 10.8323 eV, P +0.3480 eV
correlation: removal energy shift at fixed a +1.341 eV
correlation: P shift +0.345 eV, a shift +0.122
outside mass 0.4: tuned fraction 0.1937
  its removal energy: 5.007 eV
ionic relaxation estimate, all charge in cavity: 0.800 eV
classical thermal broadening (std. dev.) at 300 K: 0.203 eV
barrier lowering (electronic eps) at 1 MV/cm: 0.438 eV
cubic Madelung constant: 2.83730
uncorrected 1.26 nm cell: energy error 0.540 eV
  resulting first-order shift of a: -0.191
done: every assertion held
```
